# Field-Swept EPR Powder Spectra: Orientation Grid, Linewidth and the 1/g Factor

## The decision

An electronic-structure calculation of a paramagnetic defect delivers a g matrix. To compare it with a measured powder spectrum, a simulation must be told which variable is swept, in which variable the linewidth is given, and how many orientations to sum. These choices are linked. If each orientation contributes a unit-area line in magnetic field, its transition strength must be multiplied by a factor proportional to \(1/g\), the Aasa-Vänngård factor. If the line is evaluated as a function of frequency, the factor is already present and must not be added again.

For the strongly anisotropic model below, omitting it changes the spectrum by up to 12 % of the largest sampled absorption after a least-squares overall rescaling, and by about 9 % with the scale that minimises the largest deviation. For a dangling bond at the Si/SiO2 interface the rescaled absorption changes by less than 0.1 % of its peak, and other settings deserve attention first.

## What one orientation contributes

Take spin 1/2 without hyperfine coupling, in a static field \(B\) along the unit vector \(n\):

\[
H=\mu_B B\,n^{T}g\,S .
\]

The spin sees the vector \(g^{T}n\), whose squared length is

\[
g(n)^2=n^{T}Gn,\qquad G=gg^{T}.
\]

The levels are \(\pm\tfrac12 g(n)\mu_B B\). With \(b=h/\mu_B=71.4477\) mT/GHz, the transition frequency is \(g(n)B/b\), and resonance at fixed frequency \(\nu_0\) occurs at

\[
B_{\rm res}(n)=\frac{b\nu_0}{g(n)} .
\]

The microwave field points along a unit vector \(u\) perpendicular to \(n\) and couples through \(u^{T}gS=v\cdot S\), with \(v=g^{T}u\). The spin is quantized along \(k=g^{T}n/g(n)\). The part of \(v\) along \(k\) is diagonal and causes no transition. The perpendicular part has a matrix element of half its length, so

\[
|\langle -|v\cdot S|+\rangle|^2=\tfrac14\left[|v|^2-(v\cdot k)^2\right]
=\tfrac14\left[u^{T}Gu-\frac{(u^{T}Gn)^2}{g(n)^2}\right].
\]

In a random powder, every rotation of a centre about \(n\) is equally likely. This is equivalent to averaging over \(u\), for which \(\langle u_iu_j\rangle=\tfrac12(\delta_{ij}-n_in_j)\). Hence

\[
\langle u^{T}Gu\rangle=\tfrac12[{\rm tr}\,G-g(n)^2],\qquad
\langle (u^{T}Gn)^2\rangle=\tfrac12[|Gn|^2-g(n)^4].
\]

On insertion the two terms in \(g(n)^2\) cancel:

\[
W(n)=\frac18\left[{\rm tr}\,G-\frac{|Gn|^2}{g(n)^2}\right].
\]

For isotropic \(g\) this is \((3g^2-g^2)/8=g^2/4\). For a field along principal axis \(i\), \(W\) is one eighth of the sum of the other two squared g values.

Both \(g(n)\) and \(W(n)\) depend on the g matrix through \(G\) alone, and the powder average is unchanged by rotating \(G\). The principal values, which are the square roots of the eigenvalues of \(G\), are therefore sufficient input. Transposing the g matrix leaves these values, and so the powder spectrum, unchanged.

## Where 1/g comes from

For weak driving, the golden rule gives a transition rate proportional to \(W f(\nu-gB/b)\), where \(f\) is a line of unit area in frequency. The absorption per unit population difference, with constant prefactors removed, is

\[
A(B)=\left\langle W(n)\,f\!\left(\nu_0-\frac{g(n)B}{b}\right)\right\rangle_n .
\]

A field sweep moves the resonance past a fixed frequency. At each field it reads the value of a density in frequency; it does not measure a density in field. To express the same line in field, write

\[
\nu_0-\frac{gB}{b}=-\frac gb\,(B-B_{\rm res}).
\]

For a Gaussian of standard deviation \(\sigma_\nu\), this gives

\[
f=\frac{1}{\sigma_\nu\sqrt{2\pi}}
\exp\!\left[-\frac{(g/b)^2(B-B_{\rm res})^2}{2\sigma_\nu^2}\right].
\]

Define \(\sigma_B=b\sigma_\nu/g\). Then \(1/\sigma_\nu=(b/g)/\sigma_B\), and \(f=(b/g)F\), where \(F\) is the unit-area Gaussian in field:

\[
A(B)=\left\langle W(n)\,\frac{b}{g(n)}\,
F\!\left(B-B_{\rm res}(n);\sigma_B(n)\right)\right\rangle_n .
\]

For a splitting linear in \(B\) and a field-independent \(\sigma_\nu\), this is an identity, not a narrow-line approximation. The area of one line in field is \(Wb/g\).

The area was tested without the golden rule. Steady-state Bloch equations with weak driving and common relaxation times were solved at 9.5 GHz for \(g=1.5\), 2.2 and 3.0, and integrated over field. The areas divided by \(W/g\) agreed to a relative spread of \(1.3\times10^{-7}\).

## Choosing the linewidth setting

**Constant width in frequency.** The field width is \(b\sigma_\nu/g\), so low-g orientations have broader lines. The height is \(W/(\sigma_\nu\sqrt{2\pi})\), without \(1/g\), while the area is \(Wb/g\). A routine that evaluates \(f(\nu_0-gB/b)\) directly needs no further factor.

**Constant width in field.** If \(\sigma_B\) is the same for all orientations, the corresponding frequency width is \(g\sigma_B/b\). The area remains \(Wb/g\), so the \(1/g\) now appears in the height. The two settings give different shapes when \(g\) varies strongly, although each line keeps its area.

**A spread of g values.** Let \(g'\) be distributed about \(g\) with a small standard deviation \(\sigma_g\), and hold \(W\) fixed. Each sharp component has area \(b/g'\). Expanding \(1/g'\) to second order, with zero mean deviation, gives

\[
b\left\langle\frac1{g'}\right\rangle\simeq\frac bg\left(1+\frac{\sigma_g^2}{g^2}\right).
\]

The same factor applies to leading order. The field width from this source is \(B_{\rm res}\sigma_g/g\), and it adds in quadrature to an independent Gaussian width.

**Other spin Hamiltonians.** Hyperfine coupling or zero-field splitting can make the transition frequency \(\nu(B)\) nonlinear. Near a resonance, \(\nu_0-\nu(B)\simeq-\nu'(B_{\rm res})(B-B_{\rm res})\), and the same step replaces \(b/g\) by \(1/|\nu'(B_{\rm res})|\). This is now an approximation: the slope and strength must change little across the line. It fails where the slope vanishes; there the frequency line should be evaluated directly at each field.

## Converting a frequency sweep

For sharp lines, define the strength distribution \(P(g')=\langle W\delta(g'-g(n))\rangle\). A frequency sweep at fixed field \(B_0\) gives

\[
S(\nu;B_0)=\left\langle W\delta\!\left(\nu-\frac{gB_0}{b}\right)\right\rangle
=\frac{b}{B_0}P\!\left(\frac{b\nu}{B_0}\right),
\]

and the field sweep gives

\[
A(B)=\frac bB P\!\left(\frac{b\nu_0}{B}\right).
\]

The arguments of \(P\) agree when \(\nu=\nu_0B_0/B\). Therefore

\[
A(B)=\frac{B_0}{B}\,S\!\left(\frac{\nu_0B_0}{B};B_0\right).
\]

The usual change of variable for a density would instead use \(|d\nu/dB|=\nu_0B_0/B^2\). It gives

\[
\frac{\nu_0B_0}{B^2}S=\frac{b\nu_0}{B^2}P\!\left(\frac{b\nu_0}{B}\right)
=\langle W\delta(B-B_{\rm res})\rangle ,
\]

which is the pattern without \(1/g\). It equals \(A\) multiplied by \(\nu_0/B=g/b\), where \(g\) belongs to the orientations resonant at \(B\).

An axial tensor allows a test with a closed pattern. With \(x=\cos\theta\) measured from the symmetry axis,

\[
g^2=g_\perp^2-(g_\perp^2-g_\parallel^2)x^2,\qquad
\left|\frac{dx}{dg}\right|=\frac{g}{|g_\perp^2-g_\parallel^2|\,x},
\]

and \(P=W|dx/dg|\), since \(x\) is uniformly distributed in a powder. For \(g_\parallel=1.5\), \(g_\perp=3.0\) and \(B_0=300\) mT, the converted pattern was integrated over eight field intervals and compared with direct orientation sums. The \(B_0/B\) rule reproduced the sums with \(1/g\) to \(4.0\times10^{-5}\) relative. The density rule reproduced those without it to \(4.1\times10^{-5}\).

Two precautions apply to a single frequency sweep.

- **Width.** At \(\nu=\nu_0B_0/B\), the line argument is \((B_0/B)(\nu_0-gB/b)\). To obtain constant \(\sigma_\nu\) after conversion, the frequency sweep must have width \(\sigma_\nu\nu/\nu_0\), where \(\nu\) is the swept frequency and not the centre of the line. With any other width, calculate a separate frequency spectrum for each \(B\) and read it at \(\nu_0\).
- **Power.** Absorbed power in thermal equilibrium carries the factor \(\nu\tanh(h\nu/2k_BT)\). This is common to all orientations in a field sweep. In a frequency sweep it varies and must be divided out. At 300 mT and 300 K it is 4.0 times larger for \(g=3.0\) than for \(g=1.5\), because \(\tanh\) is nearly linear and the factor goes as \(\nu^2\).

## Choosing the orientation grid

In principal axes, \(g(n)\) and \(W(n)\) contain only the squares of the components of \(n\). One octant therefore represents the sphere:

\[
\langle Q\rangle=\int_0^1dx\;\frac2\pi\int_0^{\pi/2}d\varphi\;Q(x,\varphi).
\]

Use \(k\) Gauss-Legendre points in \(x\) and \(k\) midpoints in \(\varphi\). At each point calculate \(g\), \(W\), \(B_{\rm res}\) and \(\sigma_B\), and add the weighted line. For the derivative spectrum at small field modulation, add \(-(B-B_{\rm res})/\sigma_B^2\) times the same line. An axial tensor needs only one value of \(\varphi\), provided \(x\) is measured from its symmetry axis.

The grid must be fine enough for neighbouring lines to overlap. Since \(\delta B_{\rm res}/B_{\rm res}=-\delta g/g\) and \(\sigma_B/B_{\rm res}=\sigma_\nu/\nu_0\), the relative step in \(g\) must be compared with \(\sigma_\nu/\nu_0\).

The gradient of \(n^{T}Gn\) on the sphere is \(2(Gn-g^2n)\), with length \(2\sqrt{|Gn|^2-g^4}\). Dividing by \(2g^2\) gives

\[
|\nabla\ln g|=\frac{\sqrt{|Gn|^2-g^4}}{g^2}.
\]

To bound it, let \(M\) and \(m\) be the largest and smallest \(g_i^2\), and put \(s=g(n)^2\). Every term of \(\sum_i n_i^2(M-g_i^2)(g_i^2-m)\) is non-negative. Expanding the sum gives \(|Gn|^2\le(M+m)s-Mm\), hence

\[
|\nabla\ln g|^2\le\frac{M+m}{s}-\frac{Mm}{s^2}-1 .
\]

The right side is quadratic in \(1/s\) and is largest at \(1/s=(M+m)/(2Mm)\), where it equals \((M-m)^2/(4Mm)\). Thus

\[
|\nabla\ln g|\le D=\frac{g_{\max}^2-g_{\min}^2}{2g_{\max}g_{\min}} .
\]

For large \(k\), the Gauss points are \(x=(1+\cos\psi)/2\) with \(\psi\) spaced by about \(\pi/k\). Then \(|dx|=\sqrt{x(1-x)}\,\pi/k\), and division by \(\sin\theta=\sqrt{1-x^2}\) gives a polar step \(\sqrt{x/(1+x)}\,\pi/k\le2.22/k\). The azimuthal step is at most \(1.57/k\), which is a smaller bound. The separation of neighbouring lines in units of their width is thus bounded, to first order in the step, by about

\[
r=\frac{2.22\,D}{k}\,\frac{\nu_0}{\sigma_\nu}.
\]

Start with \(k\) such that \(r\approx2\), then double \(k\) and confirm that the spectrum does not change.

## A strongly anisotropic example

The round model values \(g=1.5,\,2.2,\,3.0\), \(\nu_0=9.5\) GHz and \(\sigma_\nu=0.10\) GHz represent no particular material. For \(g=3.0\),

\[
B_{\rm res}=\frac{71.4477\times9.5}{3.0}=226.25\ {\rm mT},\qquad
W=\frac{1.5^2+2.2^2}{8}=0.886 ,
\]

and \(Wb/g=21.1\) mT/GHz. For \(g=1.5\), the field is 452.50 mT, \(W=1.730\) and the area is 82.4 mT/GHz. The area ratio is 3.9: a factor 1.95 from \(W\) and a factor 2 from \(1/g\).

Here \(D=(9-2.25)/9=0.75\), so \(r\approx158/k\). The largest errors, relative to the spectrum's peak on the sampled fields, were:

| \(k\) | \(r\) | Error |
|---:|---:|---:|
| 10 | 16 | 25 % |
| 20 | 7.9 | 6.3 % |
| 40 | 4.0 | 0.9 % |
| 80 | 2.0 | 0.002 % |

The reference had \(k=160\). The rapid improvement near \(r=2\) supports the starting rule for the absorption of this Gaussian case. Derivative spectra and axial tensors are less accurate at the same \(r\). At \(r\approx2\) the derivative error is about 0.04 % of its largest value here and 0.4 % for an axial tensor with \(g_\perp=3.0\), \(g_\parallel=1.5\). For the Pb parameters below (\(k=12\)) it is 1.7 %, with 0.3 % in absorption. The doubling step should not be skipped.

For the main comparison, the g tensor was rotated away from the coordinate axes. At each of 21 fields from 220 to 470 mT, the Hamiltonian was diagonalized over a hemisphere and its frequency spectrum was evaluated at \(\nu_0\). The field-domain formula agreed to \(2.3\times10^{-10}\) of the largest sampled absorption. Some values, in 1/GHz, are:

| \(B\) (mT) | Both methods | No \(1/g\), scaled |
|---:|---:|---:|
| 245 | 0.1708 | 0.2106 |
| 320 | 0.2676 | 0.2529 |
| 370 | 0.1474 | 0.1205 |
| 445 | 0.0950 | 0.0646 |

The last column has the least-squares overall scale, so its error is one of shape. It is too high by a factor 1.23 at 245 mT and too low by a factor 0.68 at 445 mT. The ratio of these factors is 1.81, close to \(445/245=1.82\), as the sharp-line factor \(\nu_0/B\) predicts. No adjustment of overall intensity can remove this tilt.

## Spin counting

The integrated absorption per spin is \(b\langle W/g\rangle\). For an isotropic standard of value \(g_s\), it is \(bg_s/4\). If \(1/g\) is omitted from both predicted areas, they become \(\langle W\rangle\) and \(g_s^2/4\). The measured areas are unaffected, so the returned count differs from the true one by

\[
\frac{N'}{N}=\frac{\langle W/g\rangle}{g_s/4}\,\frac{g_s^2/4}{\langle W\rangle}
=g_s\frac{\langle W/g\rangle}{\langle W\rangle}.
\]

With \(g_s=2\), the model count is 7.05 % too low. The error vanishes when sample and standard share one isotropic g value. It does not vanish merely because the spectrum has been normalized.

## Dangling bonds at the Si/SiO2 interface

For Pb centres, which are silicon dangling bonds at this interface, take the rough typical values \(g_\parallel=2.0015\) and \(g_\perp=2.0085\), with \(\sigma_\nu=3.0\) MHz at 9.5 GHz. A powder average suits oxidised silicon powder with randomly oriented centres. The edges lie at \(B_\perp=337.940\) mT and \(B_\parallel=339.122\) mT, and \(\sigma_B=0.107\) mT at \(g_\perp\).

Omitting \(1/g\) changes the best-scaled absorption by 0.064 % of its peak and the spin count by \(-0.31\) %. The factor is correct to include, but it does not decide the quality of this fit.

Reading \(g_\perp\) from the spectrum needs more care. Since \(|dx/dg|\) varies as \(1/x\), and \(x^2\) is proportional to the distance from the edge, the sharp pattern rises as \((B-B_\perp)^{-1/2}\) on the high-field side. After Gaussian broadening, its slope at the edge is proportional to

\[
\int_0^\infty t^{-1/2}\,t\,e^{-t^2/2\sigma_B^2}\,dt>0 .
\]

The absorption is still rising there. Its maximum is at 338.022 mT (3380.2 G; the 0.005 mT field grid of the output below lists 338.020), where the derivative crosses zero. Interpreting this crossing as \(B_\perp\) would give \(g=678.753/338.022=2.0080\), too low by 0.0005. Fit the whole pattern instead.

A neglected spread of g values can strongly affect the height of the derivative spectrum. A rough spread of 0.0007 in \(g_\perp\) adds 0.118 mT, making the total width \(\sqrt{0.107^2+0.118^2}=0.159\) mT. An inverse-square-root edge broadened by \(\sigma\) has height proportional to \(\sigma^{-1/2}\), and hence derivative height proportional to \(\sigma^{-3/2}\). The expected ratio is \((0.107/0.159)^{3/2}=0.55\). The full calculation, with \(\sigma_\nu\) held fixed, gives a reduction of about 45 %. If \(\sigma_\nu\) was fitted to a measured line, part of this spread is already in it and must not be counted twice.

Hyperfine coupling to \(^{29}\)Si on the dangling-bond atom moves roughly 4.7 % of the intensity into satellites. At a rough density of \(5\times10^{12}\) cm\(^{-2}\), a regular array would have a spacing of about 4.5 nm. One neighbour at that distance produces a dipolar field of about 0.02 mT at a point along the axis of its moment. For randomly placed centres, the mean distance to the nearest neighbour is only half as large, and the same estimate gives eight times the field, about 0.17 mT. This is comparable with \(\sigma_B\), so dipolar broadening cannot be dismissed from the average density alone. These are estimates of scale, not linewidths.

Weak driving is also a condition. A spin packet detuned by \(\delta\) absorbs in proportion to \(1/(1+\delta^2T_2^2+s)\), with \(s=(g\mu_BB_1/\hbar)^2T_1T_2\) and \(B_1\) the rotating amplitude. Integrating over a broad distribution of \(\delta\) reduces the signal by \((1+s)^{-1/2}\). For assumed times \(T_1=10\) µs and \(T_2=1\) µs, a 1 % loss occurs at \(B_1=0.26\) µT. Real relaxation times should replace these values. The estimate assumes a steady state, which requires field modulation slow compared with \(1/T_1\). At 100 kHz, \(\omega_mT_1\approx6\) for these times, and the in-phase derivative signal loses only about 0.5 % at the same \(B_1\).

A flat (111) wafer breaks the powder assumption most directly. For centres whose axes lie along the interface normal, the line sits near 339.12 mT with the field along the normal and near 337.94 mT with the field in the plane. Use a single-orientation calculation there: turning the field from the plane to the normal moves the line by 1.18 mT, about eleven times \(\sigma_B\). The numerical output below gives the remaining values.

## Computed results

```
h/mu_B = 71.4477 mT/GHz; frequency = 9.5 GHz
Strength formula, max relative deviation = 1.3e-15
Bloch field areas / (W/g), relative spread = 1.3e-07
Axial test: g_par = 1.5, g_perp = 3.0, B0 = 300.0 mT
Conversion B0/B vs sum with 1/g, max rel. dev. = 4.0e-05
Density Jacobian vs sum without 1/g, dev. = 4.1e-05
MODEL: frequency width sigma_nu = 0.10 GHz
g=1.5: B_res=452.50 mT, sigma_B=4.76 mT, W=1.7300, W*b/g=82.403 mT/GHz
g=2.2: B_res=308.52 mT, sigma_B=3.25 mT, W=1.4062, W*b/g=45.670 mT/GHz
g=3.0: B_res=226.25 mT, sigma_B=2.38 mT, W=0.8862, W*b/g=21.107 mT/GHz
Grid 10 x 10: max error / peak = 2.5e-01
Grid 20 x 20: max error / peak = 6.3e-02
Grid 40 x 40: max error / peak = 9.1e-03
Grid 80 x 80: max error / peak = 2.1e-05
B (mT); A field road; A frequency road; A without 1/g, scaled (1/GHz)
220.0; 0.00071; 0.00071; 0.00095
245.0; 0.17077; 0.17077; 0.21062
270.0; 0.19843; 0.19843; 0.22206
295.0; 0.26560; 0.26560; 0.27192
320.0; 0.26757; 0.26757; 0.25292
345.0; 0.18262; 0.18262; 0.16003
370.0; 0.14744; 0.14744; 0.12046
395.0; 0.12614; 0.12614; 0.09653
420.0; 0.11149; 0.11149; 0.08024
445.0; 0.09499; 0.09499; 0.06460
470.0; 0.00001; 0.00001; 0.00001
Two roads, max difference / largest sampled A = 2.3e-10
Without 1/g, best scaled, same measure = 12.15 %
Model spin-count error without 1/g (standard g=2) = -7.05 %
nu*tanh(h nu/2kT) ratio, g=3.0 to 1.5, 300 mT, 300 K = 4.0000
PB (rough): g_par=2.0015, g_perp=2.0085, sigma_nu=3.0 MHz
Pb edges: B_perp=337.940 mT, B_par=339.122 mT
Pb line width sigma_B at g_perp = 0.107 mT
Pb absorption maximum at 338.020 mT = 3380.20 G
Pb derivative maximum at 337.880 mT, minimum at 338.125 mT
Pb shape error without 1/g, best scaled = 0.064 % of peak
Pb spin-count error without 1/g (standard g=2) = -0.307 %
Neglected g strain: sigma(g_perp)=0.0007 (rough), 0.118 mT
Strain changes derivative peak-to-peak height by -44.9 %
Neglected 29Si satellites: 4.7 % of intensity (rough)
Neglected dipoles: 5e+12 cm^-2 (rough), spacing 4.47 nm, field 0.0208 mT
Assumed T1=10 us, T2=1 us: 1 % saturation loss at B1=0.255 uT
```
